**Layer fields caused by unequal interface dipoles**

For a periodic A/B cell with sharp interfaces, no free charge and no polarization mismatch, the program tests E_A = (S1 − S2)/(d_A + ε_A d_B/ε_B) and E_B = ε_A E_A/ε_B. Here S1 and S2 are the potential steps from A to B at zero displacement, d_A and d_B are the thicknesses, and ε_A and ε_B are the relative permittivities. The reference fields come from a finite-volume Poisson solution for smooth dipolar charge densities. Assertions cover equal and reversed step differences, strong permittivity contrast, the midplane lineup, finite interface zones, a thickness series and polarization mismatch. For the semiconductor/MgO model, formula and Poisson solution both give 0.7407 MV/cm in A and 0.8889 MV/cm in B. The midplane lineup is 1.0 V, the mean of the 1.2 V and 0.8 V steps. The chosen low-permittivity interface zones lower the field in A by 9.4%, and the thickness series still recovers the 0.4 V step difference. The program also asserts that a positive gap remains across the whole cell and that thermal charge at 300 K is negligible for this example.

## Program and output

```python
"""Fields in a periodic A/B supercell with unequal interface dipole steps.

Result under test (E = -dV/dx, both steps counted as V_B - V_A):
    E_A = (S1 - S2) / (d_A + eps_A*d_B/eps_B),  E_B = eps_A*E_A/eps_B
S1, S2: steps at zero displacement (V); d_A, d_B: thicknesses (nm);
eps_A, eps_B: relative permittivities. A finite interface zone adds an
excess length lambda = integral of (1/eps - 1/eps_sharp) to d_A/eps_A+d_B/eps_B.
The reference is a periodic Poisson solution for smooth dipolar charge.
Lengths are in nm, potentials in V, fields in V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

HALF_ZONE = 0.1       # half width of an optional interface zone, nm
DIPOLE_WIDTH = 0.04   # Gaussian width of the dipole density, nm
DIPOLE_SHIFT = 0.02   # its centre relative to the dividing plane, nm


def gaussian(u):
    return np.exp(-0.5 * (u / DIPOLE_WIDTH)**2) / (
        DIPOLE_WIDTH * np.sqrt(2 * np.pi))


def dipole_strength(jump, eps_left, eps_right, eps_zone):
    """Dipole per area / eps0 giving a potential jump at zero displacement."""
    def integrand(u):
        if eps_zone is not None and abs(u) < HALF_ZONE:
            eps = eps_zone
        else:
            eps = eps_left if u < 0 else eps_right
        return gaussian(u - DIPOLE_SHIFT) / eps
    edges = [-0.4, -HALF_ZONE, 0.0, HALF_ZONE, 0.4]
    screened = sum(quad(integrand, a, b)[0]
                   for a, b in zip(edges[:-1], edges[1:]))
    return jump / screened


def poisson_cell(d_a, d_b, eps_a, eps_b, s1, s2, zones=(None, None),
                 mismatch=0.0, h=0.001):
    """Solve periodic Poisson equation; mismatch = (P_B-P_A)/eps0 in V/nm."""
    length = d_a + d_b
    n = round(length / h)
    x = np.arange(n) * h
    face = x + h / 2
    eps = np.where(face < d_a, eps_a, eps_b).astype(float)
    if zones[0] is not None:
        eps[np.abs(face - d_a) < HALF_ZONE] = zones[0]
    if zones[1] is not None:
        eps[(face < HALF_ZONE) | (face > length - HALF_ZONE)] = zones[1]
    charge = np.zeros(n)   # charge density / eps0, V/nm^2
    for plane, jump, left, right, zone in (
            (d_a, s1, eps_a, eps_b, zones[0]),
            (0.0, -s2, eps_b, eps_a, zones[1])):
        u = (x - plane - DIPOLE_SHIFT + length / 2) % length - length / 2
        strength = dipole_strength(jump, left, right, zone)
        charge += strength * u / DIPOLE_WIDTH**2 * gaussian(u)
    charge[round(d_a / h)] -= mismatch / h
    charge[0] += mismatch / h
    assert abs(charge.sum() * h) < 1e-7
    # The potential is pinned to zero at node 0, leaving a tridiagonal system.
    band = np.zeros((3, n - 1))
    band[1] = eps[1:] + eps[:-1]
    band[0, 1:] = -eps[1:-1]
    band[2, :-1] = -eps[1:-1]
    v = np.concatenate(([0.0], solve_banded((1, 1), band, h**2 * charge[1:])))
    in_a = (x > 0.5) & (x < d_a - 0.5)
    in_b = (x > d_a + 0.5) & (x < length - 0.5)
    line_a = np.polyfit(x[in_a], v[in_a], 1)
    line_b = np.polyfit(x[in_b], v[in_b], 1)
    return {
        "Ea": -line_a[0], "Eb": -line_b[0],
        "Va": np.polyval(line_a, [0.0, d_a]),
        "Vb": np.polyval(line_b, [d_a, length]),
        "step1": np.polyval(line_b, d_a) - np.polyval(line_a, d_a),
        "step2": np.polyval(line_b, length) - np.polyval(line_a, 0.0),
        "mid": v[round((d_a + d_b / 2) / h)] - v[round(d_a / 2 / h)]}


def law(d_a, d_b, eps_a, eps_b, step_difference, excess=0.0):
    reduced = step_difference / (d_a / eps_a + d_b / eps_b + excess)
    return reduced / eps_a, reduced / eps_b


def close(a, b, rel=3e-4, floor=1e-6):
    assert np.allclose(a, b, rtol=rel, atol=floor), (a, b)


# Example inputs: model semiconductor A and MgO-like B with rough values.
dA, dB, epsA, epsB, epsB_electronic = 3.0, 2.0, 12.0, 10.0, 3.0
S1, S2 = 1.2, 0.8
gapA, gapB, band_term = 1.1, 7.8, -2.4
temperature, dos_mass, breakdown = 300.0, 1.1, 10.0
dS = S1 - S2

# Sharp-interface law, including reversed sign and strong contrast.
for case in ((dA, dB, epsA, epsB, S1, S2), (2.0, 4.0, 3.0, 20.0, 0.1, 0.8),
             (5.0, 2.0, 15.0, 4.0, -0.3, 0.2)):
    trial = poisson_cell(*case)
    close([trial["Ea"], trial["Eb"]], law(*case[:4], case[4] - case[5]))
    close(trial["mid"], (case[4] + case[5]) / 2)
equal = poisson_cell(dA, dB, epsA, epsB, 1.0, 1.0)
assert max(abs(equal["Ea"]), abs(equal["Eb"])) < 1e-5

cell = poisson_cell(dA, dB, epsA, epsB, S1, S2)
coarse = poisson_cell(dA, dB, epsA, epsB, S1, S2, h=0.002)
grid_shift = abs(cell["Ea"] - coarse["Ea"])
assert grid_shift < 1e-4 * abs(cell["Ea"])
Ea, Eb = law(dA, dB, epsA, epsB, dS)
close([cell["step1"], cell["step2"]], [S1, S2])
dropA, dropB = cell["Va"][0] - cell["Va"][1], cell["Vb"][0] - cell["Vb"][1]
close(dropA + dropB, dS)
assert 0 < dropA < dS and 0 < dropB < dS
half_drops = (dropA + dropB) / 2
close([cell["mid"] + half_drops, cell["mid"] - half_drops], [S1, S2])

# Electronic response only in the ionic layer, with the same steps held.
clamped = poisson_cell(dA, dB, epsA, epsB_electronic, S1, S2)
close([clamped["Ea"], clamped["Eb"]],
      law(dA, dB, epsA, epsB_electronic, dS))

# Finite interface zones of low, unequal permittivity.
zones = (4.0, 6.0)
lam1, lam2 = [HALF_ZONE * (2 / z - 1 / epsA - 1 / epsB) for z in zones]
zoned = poisson_cell(dA, dB, epsA, epsB, S1, S2, zones)
zone_law = law(dA, dB, epsA, epsB, dS, lam1 + lam2)
close([zoned["Ea"], zoned["Eb"]], zone_law)
assert abs(zoned["Ea"] / Ea - 1) > 0.05
reduced_D = epsA * zoned["Ea"]
close([zoned["step1"], zoned["step2"]],
      [S1 - lam1 * reduced_D, S2 + lam2 * reduced_D])
mid_shift = zoned["mid"] - (S1 + S2) / 2
close(mid_shift, (lam2 - lam1) * reduced_D / 2, rel=5e-3, floor=2e-5)

# Thickness series: its slope must recover the zero-displacement difference.
series_d = np.array([3.0, 4.0, 6.0])
series_E = np.array([poisson_cell(d, dB, epsA, epsB, S1, S2, zones)["Ea"]
                     for d in series_d])
slope, intercept = np.polyfit(series_d, 1 / series_E, 1)
recovered = 1 / slope
close(recovered, dS, rel=1e-3)
close(intercept, epsA * (dB / epsB + lam1 + lam2) / dS, rel=1e-3)

# Polarization mismatch, P_B - P_A, in uC/cm2 and then divided by eps0.
dP = 0.5
q = dP * 0.01 / const.epsilon_0 * 1e-9
polar = poisson_cell(dA, dB, epsA, epsB, S1, S2, mismatch=q)
close([polar["Ea"], polar["Eb"]],
      [(dS + q * dB / epsB) / (dA + epsA * dB / epsB),
       (dS - q * dA / epsA) / (dB + epsB * dA / epsA)])
to_uC = const.epsilon_0 * 1e9 * 100
rival_dP = to_uC * epsB * dS / dB
rival = poisson_cell(dA, dB, epsA, epsB, S1, S2,
                     mismatch=rival_dP / to_uC)
close(rival["Ea"], 2 * cell["Ea"])

# Band edges follow -V; the lowest empty edge must exceed the highest full edge.
valence = np.concatenate((-cell["Va"], -cell["Vb"] + band_term))
conduction = np.concatenate((-cell["Va"] + gapA,
                             -cell["Vb"] + band_term + gapB))
residual_gap = conduction.min() - valence.max()
assert residual_gap > 0
close(residual_gap, gapA - dropA)
offset1, offset2 = band_term - cell["step1"], band_term - cell["step2"]

# Neutral thermal carrier pairs in layer A, Boltzmann statistics.
kT = const.k * temperature / const.e
dos = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * temperature
           / const.h**2)**1.5
electrons = quad(lambda x: np.exp(-(cell["Ea"] * x + gapA) / kT), 0, dA)[0]
holes = quad(lambda x: np.exp(cell["Ea"] * x / kT), 0, dA)[0]
pairs = dos * 1e-9 * np.sqrt(electrons * holes) * 1e-4
pair_bound = dos * dA * 1e-9 * np.exp(-residual_gap / (2 * kT)) * 1e-4
assert pairs <= pair_bound
D = to_uC * epsA * cell["Ea"]
D_number = D * 1e-6 / const.e
assert pairs < 1e-3 * D_number
assert 10 * cell["Eb"] < breakdown


def show(label, value, unit, form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Thickness A (semiconductor)", dA, "nm", ".1f")
show("Thickness B (MgO)", dB, "nm", ".1f")
show("Permittivity A", epsA, "", ".1f")
show("Permittivity B, static, rough", epsB, "", ".1f")
show("Permittivity B, electronic, rough", epsB_electronic, "", ".1f")
show("Step S1", S1, "V", ".2f")
show("Step S2", S2, "V", ".2f")
show("Step difference", dS, "V", ".2f")
show("Reduced thickness dA/epsA+dB/epsB", dA / epsA + dB / epsB, "nm")
show("Field A, formula", 10 * Ea, "MV/cm")
show("Field A, Poisson", 10 * cell["Ea"], "MV/cm")
show("Field B, formula", 10 * Eb, "MV/cm")
show("Field B, Poisson", 10 * cell["Eb"], "MV/cm")
show("Field A shift, grid 0.002 to 0.001 nm", 10 * grid_shift, "MV/cm", ".1e")
show("Largest field for equal 1 V steps",
     10 * max(abs(equal["Ea"]), abs(equal["Eb"])), "MV/cm", ".1e")
show("Displacement D", D, "uC/cm2")
show("Potential drop A", dropA, "V")
show("Potential drop B", dropB, "V")
show("Midplane lineup VB-VA", cell["mid"], "V")
show("Midplane lineup minus S1", cell["mid"] - S1, "V")
show("Bulk band term B-A, chosen", band_term, "eV", ".2f")
show("Valence offset B-A, interface 1", offset1, "eV", ".3f")
show("Valence offset B-A, interface 2", offset2, "eV", ".3f")
show("Clamped-ion field A", 10 * clamped["Ea"], "MV/cm")
show("Clamped-ion field B", 10 * clamped["Eb"], "MV/cm")
show("Interface zone full width", 2 * HALF_ZONE, "nm", ".1f")
show("Zone 1 permittivity", zones[0], "", ".1f")
show("Zone 2 permittivity", zones[1], "", ".1f")
show("Excess length 1", lam1, "nm", ".5f")
show("Excess length 2", lam2, "nm", ".5f")
show("Field A with zones", 10 * zoned["Ea"], "MV/cm")
show("Field change from zones", 100 * (zoned["Ea"] / cell["Ea"] - 1), "%", ".2f")
show("Step 1 read in zoned cell", zoned["step1"], "V")
show("Step 2 read in zoned cell", zoned["step2"], "V")
show("Midplane lineup shift from zones", 1000 * mid_shift, "mV", ".2f")
for thickness, field in zip(series_d, series_E):
    show(f"Zoned field A at dA={thickness:.0f} nm", 10 * field, "MV/cm")
show("Step difference from thickness slope", recovered, "V")
show("Polarization mismatch PB-PA, trial", dP, "uC/cm2", ".2f")
show("Field A with mismatch", 10 * polar["Ea"], "MV/cm")
show("Field B with mismatch", 10 * polar["Eb"], "MV/cm")
show("Mismatch that doubles field A", rival_dP, "uC/cm2", ".3f")
show("Gap A, chosen", gapA, "eV", ".2f")
show("Gap B, rough", gapB, "eV", ".2f")
show("Residual gap over whole cell", residual_gap, "eV")
show("Temperature", temperature, "K", ".0f")
show("Density-of-states mass, both bands", dos_mass, "m_e", ".1f")
show("Thermal pairs in A", pairs, "cm^-2", ".2e")
show("D divided by e", D_number, "cm^-2", ".2e")
show("MgO breakdown field, rough", breakdown, "MV/cm", ".0f")
show("Field B / breakdown field", 10 * cell["Eb"] / breakdown, "", ".3f")
show("Drop over 0.5 nm in A / gap A", 0.5 * cell["Ea"] / gapA, "", ".3f")
print("verified")
```

Output:

```
Thickness A (semiconductor): 3.0 nm
Thickness B (MgO): 2.0 nm
Permittivity A: 12.0
Permittivity B, static, rough: 10.0
Permittivity B, electronic, rough: 3.0
Step S1: 1.20 V
Step S2: 0.80 V
Step difference: 0.40 V
Reduced thickness dA/epsA+dB/epsB: 0.4500 nm
Field A, formula: 0.7407 MV/cm
Field A, Poisson: 0.7407 MV/cm
Field B, formula: 0.8889 MV/cm
Field B, Poisson: 0.8889 MV/cm
Field A shift, grid 0.002 to 0.001 nm: 1.8e-05 MV/cm
Largest field for equal 1 V steps: 7.4e-06 MV/cm
Displacement D: 0.7870 uC/cm2
Potential drop A: 0.2222 V
Potential drop B: 0.1778 V
Midplane lineup VB-VA: 1.0000 V
Midplane lineup minus S1: -0.2000 V
Bulk band term B-A, chosen: -2.40 eV
Valence offset B-A, interface 1: -3.600 eV
Valence offset B-A, interface 2: -3.200 eV
Clamped-ion field A: 0.3637 MV/cm
Clamped-ion field B: 1.4546 MV/cm
Interface zone full width: 0.2 nm
Zone 1 permittivity: 4.0
Zone 2 permittivity: 6.0
Excess length 1: 0.03167 nm
Excess length 2: 0.01500 nm
Field A with zones: 0.6711 MV/cm
Field change from zones: -9.40 %
Step 1 read in zoned cell: 1.1745 V
Step 2 read in zoned cell: 0.8121 V
Midplane lineup shift from zones: -6.71 mV
Zoned field A at dA=3 nm: 0.6711 MV/cm
Zoned field A at dA=4 nm: 0.5747 MV/cm
Zoned field A at dA=6 nm: 0.4464 MV/cm
Step difference from thickness slope: 0.4000 V
Polarization mismatch PB-PA, trial: 0.50 uC/cm2
Field A with mismatch: 0.9499 MV/cm
Field B with mismatch: 0.5752 MV/cm
Mismatch that doubles field A: 1.771 uC/cm2
Gap A, chosen: 1.10 eV
Gap B, rough: 7.80 eV
Residual gap over whole cell: 0.8778 eV
Temperature: 300 K
Density-of-states mass, both bands: 1.1 m_e
Thermal pairs in A: 4.28e+04 cm^-2
D divided by e: 4.91e+12 cm^-2
MgO breakdown field, rough: 10 MV/cm
Field B / breakdown field: 0.089
Drop over 0.5 nm in A / gap A: 0.034
verified
```
